# Why More Inert Flow Need Not Shorten a Stirred Purge: test program

```python
"""Stirred purge of a reactor at constant effective pumping speed.

Result under test: precursor partial pressure decays as exp(-t S/V), whatever
the inert mass flow; the steady pressure is Q/S and the mean stay is V/S.
V: chamber volume, S: volumetric speed at the outlet (chamber temperature),
Q: inert throughput, p: precursor partial pressure, P: total pressure.
If S varies as P**m, the steady-flow mean stay varies as Q**(-m/(m+1)).
Example: HfCl4 purged by N2 in a small HfO2 reactor, rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

TORR = const.atm / 760.0
VOLUME = 1.0              # L
SPEED = 2.0               # L/s
TEMP = 523.0              # K
FLOWS = [10.0, 20.0, 40.0]  # sccm
P_START = 0.02            # Torr, precursor
REDUCTION = 1e-4
P_TARGET = P_START * REDUCTION
KT = const.k * TEMP
COUNT = 1e18              # molecule counts are kept in this unit
TORR_PER_COUNT = COUNT * KT / (VOLUME * 1e-3) / TORR
RATE_PER_SCCM = const.atm * 1e-6 / (const.k * 273.15) / 60.0 / COUNT


def throughput(flow):
    """Torr L/s at chamber temperature."""
    return flow * 760.0 / 60000.0 * TEMP / 273.15


tau = VOLUME / SPEED
purge_time = tau * np.log(1.0 / REDUCTION)
pressure = {f: throughput(f) / SPEED for f in FLOWS}
low, high = FLOWS[0], FLOWS[-1]
P_REF = pressure[low]
fraction_target = P_TARGET / P_REF


def speed_law(total_pressure, m):
    return SPEED * (total_pressure / P_REF) ** m


def simulate(flow, m, initial_pressure, wall_rate=0.0):
    """Follow inert count, precursor count and time-integrated precursor."""
    def rhs(t, y):
        total = (y[0] + y[1]) * TORR_PER_COUNT
        swept = speed_law(total, m) / VOLUME
        return [flow * RATE_PER_SCCM - swept * y[0],
                wall_rate - swept * y[1], y[1]]

    def partial_event(t, y):
        return y[1] * TORR_PER_COUNT / P_TARGET - 1.0

    def fraction_event(t, y):
        return y[1] / (y[0] + y[1]) / fraction_target - 1.0

    start = [(initial_pressure - P_START) / TORR_PER_COUNT,
             P_START / TORR_PER_COUNT, 0.0]
    return solve_ivp(rhs, (0.0, 20.0), start, method="Radau", rtol=1e-8,
                     atol=1e-12, events=[partial_event, fraction_event])


# Same initial gas in every run; the inert flow is stepped at time zero.
simulated_times = {}
for f in FLOWS:
    run = simulate(f, 0, P_REF)
    simulated_times[f] = run.t_events[0][0]
    final_count = run.y[0, -1] + run.y[1, -1]
    mean_stay = run.y[2, -1] * TORR_PER_COUNT / P_START
    assert abs(final_count * TORR_PER_COUNT / pressure[f] - 1) < 1e-5
    assert abs(final_count / (f * RATE_PER_SCCM) / tau - 1) < 1e-5
    assert abs(mean_stay / tau - 1) < 1e-5
    assert abs(simulated_times[f] / purge_time - 1) < 1e-4

# Pumping speed that depends on pressure: ratio of purge times, high to low.
flow_ratio = high / low
sim_ratio = {}
for m in (1, 100):
    times = []
    for f in (low, high):
        steady = brentq(lambda P: P * speed_law(P, m) - throughput(f),
                        0.5 * P_REF, 10 * P_REF, xtol=1e-14)
        times.append(simulate(f, m, steady).t_events[0][0])
    sim_ratio[m] = times[1] / times[0]
    assert abs(sim_ratio[m] / flow_ratio ** (-m / (m + 1)) - 1) < 1e-3
assert abs(sim_ratio[100] * flow_ratio - 1) < 0.02  # near pressure control

# Mole-fraction target, each run starting at its own steady pressure.
fraction_time = {}
for f in (low, high):
    fraction_time[f] = tau * np.log(P_START / (fraction_target * pressure[f]))
    found = simulate(f, 0, pressure[f]).t_events[1][0]
    assert abs(found / fraction_time[f] - 1) < 1e-4

# Wall release that holds the precursor at the target pressure.
wall_area = 6.0 * (VOLUME * 1000.0) ** (2 / 3)  # cm2, cube
wall_release = SPEED * 1e-3 * P_TARGET * TORR / KT  # molecules/s
for f in (low, high):
    run = simulate(f, 0, pressure[f], wall_release / COUNT)
    assert abs(run.y[1, -1] * TORR_PER_COUNT / P_TARGET - 1) < 1e-4

# Hard-sphere diffusion of dilute HfCl4 in N2.
DIAMETER = 0.5e-9  # m, rough collision diameter
mass_n2 = 28.014 * const.atomic_mass
mass_hfcl4 = (178.49 + 4 * 35.45) * const.atomic_mass
reduced_mass = mass_n2 * mass_hfcl4 / (mass_n2 + mass_hfcl4)


def diffusion(P):
    """cm2/s at total pressure P in Torr."""
    density = P * TORR / KT
    return 1e4 * 3 / (8 * density * DIAMETER**2) * np.sqrt(
        KT / (2 * np.pi * reduced_mass))


# Drag from a slightly shifted Maxwell distribution of relative velocity.
nodes, weights = np.polynomial.legendre.leggauss(80)
g = 6.0 * (nodes + 1)[:, None]
cosine = nodes[None, :]
drift = 1e-3
shifted = np.exp(-(g**2 - 2 * g * cosine * drift + drift**2) / 2)
integrand = g**4 * cosine * shifted * 2 * np.pi / (2 * np.pi) ** 1.5
drag = 6.0 * np.sum(weights[:, None] * weights[None, :] * integrand) / drift
collision_rate = (P_REF * TORR / KT * np.pi * DIAMETER**2
                  * np.sqrt(KT / reduced_mass) * drag)
drag_diffusion = 1e4 * KT / (reduced_mass * collision_rate)
assert abs(drag_diffusion / diffusion(P_REF) - 1) < 1e-4

# Through-flow chamber with finite axial mixing; time is in units of V/S.
LENGTH = (VOLUME * 1000.0) ** (1 / 3)  # cm


def axial_matrix(peclet, n=120):
    M = np.zeros((n, n))
    for i in range(n - 1):  # flux through the face between cells i and i+1
        left, right = 0.5 + n / peclet, 0.5 - n / peclet
        M[i, i] -= n * left
        M[i, i + 1] -= n * right
        M[i + 1, i] += n * left
        M[i + 1, i + 1] += n * right
    M[-1, -1] -= n
    return M


def axial_purge_time(peclet):
    rates, modes = np.linalg.eig(axial_matrix(peclet))
    amplitudes = np.linalg.solve(modes, np.ones(len(rates)))

    def excess(t):
        profile = modes @ (amplitudes * np.exp(rates * t))
        return np.mean(profile).real / REDUCTION - 1.0
    return tau * brentq(excess, 1.0, 15.0)


slow_rate = -np.max(np.linalg.eigvals(axial_matrix(0.1)).real)
assert abs(slow_rate - (1 + 0.1 / 6)) < 1e-3
assert abs(axial_purge_time(0.01) / purge_time - 1) < 0.01
peclet = {f: LENGTH**2 / (diffusion(pressure[f]) * tau) for f in FLOWS}
axial_time = {f: axial_purge_time(peclet[f]) for f in FLOWS}
assert axial_time[high] < axial_time[low] < purge_time

# Dead-end port: open mouth, closed far end.
POCKET = 5.0  # cm
n = 200
pocket_matrix = n**2 * (np.diag(-2.0 * np.ones(n))
                        + np.diag(np.ones(n - 1), 1)
                        + np.diag(np.ones(n - 1), -1))
pocket_matrix[0, 0] = -3.0 * n**2
pocket_matrix[-1, -1] = -1.0 * n**2
pocket_rate = -np.max(np.linalg.eigvalsh(pocket_matrix))
assert abs(pocket_rate / (np.pi**2 / 4) - 1) < 1e-3
pocket_time = {f: 4 * POCKET**2 / (np.pi**2 * diffusion(pressure[f]))
               for f in FLOWS}

# Heated laminar exhaust line between the chamber and a constant-speed pump.
LINE_D, LINE_L, VISCOSITY = 0.04, 0.5, 2.7e-5  # m, m, Pa s (rough)
# Radial check of the laminar flow factor pi/8 (unit radius and gradient).
cells = 400
dr = 1.0 / cells
r = (np.arange(cells) + 0.5) * dr
radial = np.zeros((cells, cells))
for i in range(cells):
    outer = (i + 1) * dr
    if i < cells - 1:
        radial[i, i] += outer / dr
        radial[i, i + 1] -= outer / dr
        radial[i + 1, i + 1] += outer / dr
        radial[i + 1, i] -= outer / dr
    else:
        radial[i, i] += 2 * outer / dr
velocity = np.linalg.solve(radial, r * dr)
assert abs(np.sum(2 * np.pi * r * velocity * dr) / (np.pi / 8) - 1) < 1e-3

line_speed = {}
for f in FLOWS:
    q_si = throughput(f) * TORR * 1e-3
    pump_inlet = q_si / (SPEED * 1e-3)
    chamber = np.sqrt(pump_inlet**2 + 256 * VISCOSITY * LINE_L * q_si
                      / (np.pi * LINE_D**4))
    slope = 128 * VISCOSITY * q_si / (np.pi * LINE_D**4)
    along = solve_ivp(lambda x, P: slope / P, (0, LINE_L), [pump_inlet],
                      rtol=1e-9, atol=1e-9)
    assert abs(along.y[0, -1] / chamber - 1) < 1e-6
    line_speed[f] = q_si / chamber * 1e3
free_path = (VISCOSITY / (P_REF * TORR)
             * np.sqrt(np.pi * KT / (2 * mass_n2)) * 1e3)

print(f"chamber volume V = {VOLUME:.1f} L, speed S = {SPEED:.1f} L/s")
print(f"temperature = {TEMP:.0f} K")
print(f"initial HfCl4 partial pressure = {P_START:.3f} Torr")
print(f"target HfCl4 partial pressure = {P_TARGET:.1e} Torr")
print(f"residence time V/S = {tau:.3f} s")
print(f"purge time from formula = {purge_time:.3f} s")
print(f"chamber volumes swept = {purge_time / tau:.2f}")
for f in FLOWS:
    print(f"{f:.0f} sccm: throughput = {throughput(f):.4f} Torr L/s")
    print(f"  steady pressure = {pressure[f]:.4f} Torr")
    print(f"  PV/Q = {pressure[f] * VOLUME / throughput(f):.3f} s")
    print(f"  simulated purge time = {simulated_times[f]:.3f} s")
    print(f"  N2 used = {f * purge_time / 60:.2f} standard cm3")
print(f"purge-time ratio, {high:.0f} to {low:.0f} sccm (dimensionless):")
print(f"  constant speed = {simulated_times[high]/simulated_times[low]:.3f}")
print(f"  laminar line, S ~ P = {sim_ratio[1]:.3f}")
print(f"  steep valve law, S ~ P^100 = {sim_ratio[100]:.3f}")
print(f"  ideal pressure control = {1 / flow_ratio:.3f}")
print(f"mole-fraction target = {fraction_target:.2e} (dimensionless)")
for f in (low, high):
    print(f"  time to it at {f:.0f} sccm = {fraction_time[f]:.3f} s")
print("neglected effects, estimates:")
print(f"collision diameter = {DIAMETER * 1e9:.2f} nm")
print(f"chamber length = {LENGTH:.1f} cm, port depth = {POCKET:.1f} cm")
for f in (low, high):
    print(f"{f:.0f} sccm: D = {diffusion(pressure[f]):.0f} cm2/s")
    print(f"  Pe = {peclet[f]:.3f} (dimensionless)")
    print(f"  through-flow purge time = {axial_time[f]:.3f} s")
    print(f"  dead-end port time = {pocket_time[f]:.4f} s")
    print(f"  speed with exhaust line = {line_speed[f]:.3f} L/s")
print(f"line: {LINE_D*100:.0f} cm wide, {LINE_L*100:.0f} cm long")
print(f"N2 viscosity = {VISCOSITY:.1e} Pa s")
print(f"N2 mean free path at {low:.0f} sccm = {free_path:.2f} mm")
print(f"wall area = {wall_area:.0f} cm2")
print(f"wall release = {wall_release / wall_area:.2e} molecules/(cm2 s)")
print("verified")
```

It prints:

```
chamber volume V = 1.0 L, speed S = 2.0 L/s
temperature = 523 K
initial HfCl4 partial pressure = 0.020 Torr
target HfCl4 partial pressure = 2.0e-06 Torr
residence time V/S = 0.500 s
purge time from formula = 4.605 s
chamber volumes swept = 9.21
10 sccm: throughput = 0.2425 Torr L/s
  steady pressure = 0.1213 Torr
  PV/Q = 0.500 s
  simulated purge time = 4.605 s
  N2 used = 0.77 standard cm3
20 sccm: throughput = 0.4851 Torr L/s
  steady pressure = 0.2425 Torr
  PV/Q = 0.500 s
  simulated purge time = 4.605 s
  N2 used = 1.54 standard cm3
40 sccm: throughput = 0.9701 Torr L/s
  steady pressure = 0.4851 Torr
  PV/Q = 0.500 s
  simulated purge time = 4.605 s
  N2 used = 3.07 standard cm3
purge-time ratio, 40 to 10 sccm (dimensionless):
  constant speed = 1.000
  laminar line, S ~ P = 0.500
  steep valve law, S ~ P^100 = 0.253
  ideal pressure control = 0.250
mole-fraction target = 1.65e-05 (dimensionless)
  time to it at 10 sccm = 4.605 s
  time to it at 40 sccm = 3.912 s
neglected effects, estimates:
collision diameter = 0.50 nm
chamber length = 10.0 cm, port depth = 5.0 cm
10 sccm: D = 1098 cm2/s
  Pe = 0.182 (dimensionless)
  through-flow purge time = 4.469 s
  dead-end port time = 0.0092 s
  speed with exhaust line = 1.949 L/s
40 sccm: D = 275 cm2/s
  Pe = 0.729 (dimensionless)
  through-flow purge time = 4.101 s
  dead-end port time = 0.0369 s
  speed with exhaust line = 1.987 L/s
line: 4 cm wide, 50 cm long
N2 viscosity = 2.7e-05 Pa s
N2 mean free path at 10 sccm = 0.82 mm
wall area = 600 cm2
wall release = 1.23e+11 molecules/(cm2 s)
verified
```
